# How an oxide-capacitance error changes the high-low frequency trap density

**Question.** The interface-trap density of a metal-oxide-semiconductor capacitor is extracted from its low- and high-frequency capacitances. They are 0.90 and 0.85 of the true oxide capacitance. If the oxide capacitance used in the extraction is 1 percent too high, how far off is the trap density, and how does the error scale?

**Answer.** The size of the error follows from how the two readings are converted into a trap capacitance, so that conversion comes first.

**From charge balance to trap density**

All capacitances are per unit area. Let $C$ be the true oxide capacitance, $C_L$ and $C_H$ the low- and high-frequency readings, and $\psi$ the band bending at the semiconductor surface. For an n-type semiconductor in depletion, count $\psi$, the gate voltage $V$ and the gate charge $Q$ as positive magnitudes. The voltage divides between semiconductor and oxide:

$$V=\psi+\frac{Q}{C}+\text{constant}.$$

The gate charge balances the semiconductor charge and the trap charge. When $\psi$ changes by $d\psi$, the semiconductor charge changes by $C_s\,d\psi$. If the traps have time to respond, their charge changes by $C_{it}\,d\psi$. A change of 1 V in $\psi$ moves the Fermi level by 1 eV relative to the traps, so with $D_{it}$ counted per area and per eV,

$$C_{it}=qD_{it},$$

where $q$ is the elementary charge in coulombs.

Assume that all traps follow the low frequency and none follows the high one, that both readings are taken at the same band bending, and that the oxide has no loss and no series resistance. At low frequency $dQ=(C_s+C_{it})\,d\psi$. Dividing $dV=d\psi+dQ/C$ by $dQ$ gives

$$\frac1{C_L}=\frac1C+\frac1{C_s+C_{it}}.$$

At high frequency the trap charge is frozen, $dQ=C_s\,d\psi$, and

$$\frac1{C_H}=\frac1C+\frac1{C_s}.$$

Solving each equation for the part behind the oxide,

$$C_s+C_{it}=\frac{CC_L}{C-C_L},\qquad C_s=\frac{CC_H}{C-C_H}.$$

For the given readings these are $0.90/0.10=9$ and $0.85/0.15=5.667$ in units of $C$. Their difference is $C_{it}=3.333\,C$. The trap capacitance is thus several times the oxide capacitance, although the readings differ by only $0.05\,C$.

To see where $C$ enters, subtract over a common denominator:

$$C_{it}=C\,\frac{C_L(C-C_H)-C_H(C-C_L)}{(C-C_L)(C-C_H)}.$$

The two products $C_LC_H$ in the numerator cancel, which leaves

$$C_{it}=\frac{C^2(C_L-C_H)}{(C-C_L)(C-C_H)}.$$

The denominator contains the gaps between the oxide capacitance and the readings. They are small, and a small relative error in $C$ is a large relative error in each gap.

**The effect of a 1 percent error**

Let the extraction use $(1+e)C$ while $C_L$ and $C_H$ stay fixed. Write $c_L=C_L/C$ and $c_H=C_H/C$. The factor $C_L-C_H$ is unchanged, so it cancels from the ratio of extracted to true trap density:

$$R(e)=\frac{(1+e)^2(1-c_L)(1-c_H)}{(1+e-c_L)(1+e-c_H)},\qquad 1+e>c_L.$$

For $e=0.01$ the gaps grow from 0.10 to 0.11 and from 0.15 to 0.16:

$$R(0.01)=1.0201\times\frac{0.10}{0.11}\times\frac{0.15}{0.16}=0.869.$$

The extracted trap density is 13.1 percent below the true one. The factor $(1+e)^2$ raises the result by 2 percent; the two enlarged gaps more than undo this.

**How the error scales**

For errors much smaller than the gaps, a logarithmic slope suffices. From

$$\ln C_{it}=2\ln C+\ln(C_L-C_H)-\ln(C-C_L)-\ln(C-C_H),$$

differentiation at fixed readings, followed by multiplication by $C$, gives

$$S=\frac{\partial\ln C_{it}}{\partial\ln C}=2-\frac1{1-c_L}-\frac1{1-c_H}.$$

Here $S=2-10-6.667=-14.67$. The linear estimate for a 1 percent overestimate is therefore a loss of 14.7 percent, somewhat more than the full result. The difference arises because an error of 0.01 is already a tenth of the smaller gap. Linearization replaces $1/1.1=0.909$ by $0.900$, for example, and so exaggerates the loss.

An underestimate has the opposite sign and a larger size. With $e=-0.01$ the gaps shrink to 0.09 and 0.14, and the extracted density is 16.7 percent too high. As the assumed oxide capacitance approaches $C_L$ from above, the first gap vanishes and the extracted density diverges.

Since $1/(1-c)>1$ for $0<c<1$, $S$ is negative for any pair of readings between zero and the oxide capacitance. Two limits show its range:

- When both readings are close to $C$, the gap terms dominate and $S\approx-1/(1-c_L)-1/(1-c_H)$. Halving both gaps roughly doubles the sensitivity.
- When both readings are far below $C$, the expansion $1/(1-c)\approx1+c$ gives $S\approx-(c_L+c_H)$, and the error in $C$ hardly matters.

An intermediate case is $c_L=0.5$, $c_H=0.4$. There $S=2-2-1.667=-1.667$, so a 1 percent error in $C$ costs about 1.7 percent in trap density. Where the bias can be chosen, readings well below the oxide capacitance are less exposed to this particular error. A large trap capacitance limits the choice: since $C_s$ is positive, $C_L/C$ stays above $C_{it}/(C+C_{it})$, which is 0.77 for $C_{it}=3.333\,C$. Inversion also keeps $C_s$ from becoming small. In the device worked out below, with a trap density uniform in energy, $C_L/C$ cannot go below about 0.87, and there a 1 percent overestimate of $C$ still costs 9.5 percent.

**Errors in the readings themselves**

The same logarithm gives the slopes for the two readings:

$$\frac{\partial\ln C_{it}}{\partial\ln C_L}=\frac{C_L}{C_L-C_H}+\frac{C_L}{C-C_L}=18+9=27,$$

$$\frac{\partial\ln C_{it}}{\partial\ln C_H}=-\frac{C_H}{C_L-C_H}+\frac{C_H}{C-C_H}=-17+5.667=-11.33.$$

A mismatch in calibration between the low- and high-frequency instruments can thus do as much damage as a wrong $C$. The three slopes add to $-14.67+27-11.33=1$. This must be so, because multiplying $C$, $C_L$ and $C_H$ by a common factor multiplies $C_{it}$ by that factor. If $C$ is measured on the same device and a wrong area has scaled all three by 1.01, the trap density is off by only 1 percent. The large error comes from a mismatch between $C$ and the readings. If $C$ is computed from layer thicknesses, an area taken 1 percent too large divides only the two readings by 1.01, and the trap density comes out 13.9 percent low.

**A HfO$_2$ capacitor**

Take 100 nm of HfO$_2$ on a 1 nm SiO$_2$ interlayer, over n-type silicon doped to $3\times10^{18}\ \mathrm{cm^{-3}}$, at 300 K. The relative permittivities, 18 for HfO$_2$, 3.9 for SiO$_2$ and 11.7 for silicon, are rough typical values. The equivalent SiO$_2$ thickness is

$$1\ \mathrm{nm}+100\ \mathrm{nm}\times\frac{3.9}{18}=22.67\ \mathrm{nm},$$

which gives $C=0.1523\ \mathrm{\mu F/cm^2}$. The readings are then $C_L=0.1371$ and $C_H=0.1295\ \mathrm{\mu F/cm^2}$, and

$$D_{it}=\frac{3.333\times0.1523\times10^{-6}\ \mathrm{F/cm^2}}{1.602\times10^{-19}\ \mathrm{C}}=3.17\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}.$$

With $C$ taken 1 percent too high, $C_{it}/C$ comes out as 2.898 and $D_{it}$ as $2.76\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$.

As a test of the extraction, the charge was also computed from Poisson's equation for this device. A band bending of 0.360 V gives the high-frequency ratio 0.85, and a trap density of $3.17\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$ then gives the low-frequency ratio 0.90. The formula with the true $C$ returned the density that had been put in.

If $C$ is computed from layer thicknesses, a 1 percent overestimate means that $t/\kappa$, summed over the layers, is too small by the fraction $0.01/1.01$. Here $t$ is a layer's thickness and $\kappa$ its relative permittivity. Assigned to the HfO$_2$ alone, this is

$$\frac{0.01}{1.01}\times18\times\frac{22.67\ \mathrm{nm}}{3.9}=1.04\ \mathrm{nm}.$$

Taking the film to be about 99 nm thick instead of 100 nm is enough.

**Do the traps meet the frequency assumption?**

An empty trap captures an electron from the conduction band in a mean time $\tau=1/(\sigma v n_s)$, where $\sigma$ is the capture cross section, $v$ the thermal velocity and $n_s$ the surface electron density. With rough values $\sigma=10^{-16}\ \mathrm{cm^2}$ and $v=10^7\ \mathrm{cm/s}$, and the computed $n_s=2.7\times10^{12}\ \mathrm{cm^{-3}}$, $\tau=3.7\times10^{-4}$ s. The corresponding frequency $1/(2\pi\tau)$ is about 430 Hz. A trap at the Fermi level also emits electrons at the rate $1/\tau$, so it relaxes twice as fast, which corresponds to about 860 Hz. Both values lie between the measuring frequencies of 10 Hz and 1 MHz.

With this finite response included and the true $C$ used, the extracted density is 0.1 percent low. It is 0.7 percent low for a cross section ten times larger and 1.3 percent low for one ten times smaller. At 400 K, with $C_H/C$, trap density, cross section and velocity held fixed, it is 1.8 percent low. These errors are small beside 13 percent, but only within this range of cross sections. For a cross section 100 times larger the extracted density is 7 percent low, and for one 100 times smaller it is 44 percent low.

**Comparison with real gate stacks**

The 100 nm film and the heavy doping are far from a modern transistor gate, whose HfO$_2$ is a few nanometres thick. They were chosen so that the stated ratios occur in depletion, where the traps are slow. For 4 nm of HfO$_2$ on 0.8 nm of SiO$_2$, with silicon doped to $10^{17}\ \mathrm{cm^{-3}}$, the oxide capacitance is $2.07\ \mathrm{\mu F/cm^2}$. The ratio 0.85 with frozen traps then requires accumulation. A classical estimate gives a surface density of $4\times10^{19}\ \mathrm{cm^{-3}}$ and, with the same cross section, a trap frequency near $7\times10^9$ Hz. The density exceeds the conduction-band density of states, roughly $2.8\times10^{19}\ \mathrm{cm^{-3}}$, so these figures are orders of magnitude only. Quantum confinement lowers the accumulation capacitance further: an effective-mass estimate with a hard wall at the interface gives $C_H/C\approx0.82$ at about 8 MV/cm in the SiO$_2$ and reaches 0.85 only near 15 MV/cm, so the stated ratio may be out of reach in such a stack. The conclusion about the traps has a wide margin: the Fermi level at the surface then lies near or above the conduction-band edge, and traps at that energy follow 1 MHz and contribute to $C_H$. The ratio $R$ still describes how the formula's output responds to a wrong $C$, but that output is no longer the full trap density.

For cross sections within a factor of ten of the rough value, the assumption that matters most in the thick film is a lossless oxide. Dielectric loss from slow polarization implies that the oxide capacitance depends on frequency. If the whole oxide stack has a loss tangent that is constant between the two frequencies, its capacitance varies as a small negative power of frequency, $f^{-a}$ with $\tan\delta=\tan(\pi a/2)$. If $\tan\delta=0.001$, then $a\approx0.00064$, and over five decades the capacitance rises toward low frequency by

$$10^{5a}-1\approx0.0074.$$

In the series connection, a change $\delta C$ of the oxide changes the low-frequency reading by $(C_L/C)^2\,\delta C=0.81\,\delta C$. The reading rises by $0.0060\,C$, or 0.66 percent of itself. The slope of 27 turns this into about 18 percent; the full calculation gives 18.9 percent, the excess coming from the nonlinearity of the extraction formula. For $\tan\delta=0.005$ the extracted density is 129 percent too high. Both figures use the true 1 MHz oxide capacitance for both readings and are relative to the true trap density. If each reading is instead corrected with the oxide capacitance at its own frequency, this error disappears. Loss tangents of this order are plausible for HfO$_2$ films, though they vary with preparation. The trap density of the example is therefore that of a dispersion-free oxide, and a real film needs its dispersion measured before a 1 percent error in $C$ becomes the leading concern.

Several further effects can be sized. With a series resistance of 30 ohm, a device area of $10^{-3}\ \mathrm{cm^2}$ and the finite trap response included, the extracted density is 0.6 percent too high. Degeneracy of the doped silicon shifts the Fermi level by about $0.04\,kT$, which at fixed band bending changes the trap time by about 4 percent. The donors were taken as fully ionized. At this doping incomplete ionization matters more than degeneracy: a donor level 45 meV below the band would leave about 58 percent ionized and roughly double the trap time, which stays within the factor of ten sized above. With the traps taken as neutral at flat band and no fixed oxide charge, the fields are 0.48 MV/cm in the HfO$_2$ and 2.2 MV/cm in the SiO$_2$, below the rough breakdown fields of a few and about ten MV/cm. For a rough barrier of 1.5 eV and a tunnelling mass of 0.15 electron masses, Fowler-Nordheim tunnelling through the HfO$_2$ carries a factor of about $e^{-102}$ and is negligible. Leakage through defects is not included. The figures above also leave out lateral variations of the band bending. Through the spread of trap times alone, a Gaussian spread of $2\,kT$ lowers the extracted density by 2.5 percent and one of $3\,kT$ by 9 percent. The numerical output lists the values used.

## Table of computed values

```
HfO2 / SiO2 thickness: 100 / 1 nm
Permittivity HfO2 / SiO2 / Si: 18.0 / 3.9 / 11.7
Doping: 3.0e+18 cm^-3; temperature: 300 K
Low / high frequency: 10 / 1e+06 Hz
Equivalent SiO2 thickness: 22.67 nm
True oxide capacitance C: 0.1523 uF/cm2
CL: 0.1371 uF/cm2; CL/C: 0.9000
CH: 0.1295 uF/cm2; CH/C: 0.8500
(Cs+Cit)/C: 9.0000
Cs/C: 5.6667
Cit/C, true C: 3.3333
Cit/C, C 1% too high: 2.8980
Dit put into device: 3.170e+12 cm^-2 eV^-1
Dit extracted, true C: 3.170e+12 cm^-2 eV^-1
Dit extracted, C 1% too high: 2.756e+12 cm^-2 eV^-1
Ratio extracted/true, C 1% too high: 0.8694
Dit change, C 1% too high: -13.06 %
Dit change, C 1% too low: +16.68 %
Linear estimate for +1%: -14.67 %
Log slope for C: -14.67
Log slope for CL: 27.00; for CH: -11.33
HfO2 thickness error equal to +1% in C: 1.04 nm
Band bending: 0.360 V
Length eps_Si/Cs: 12.00 nm
Surface electron density: 2.70e+12 cm^-3
Capture cross section: 1e-16 cm2
Thermal velocity: 1e+07 cm/s
Trap time: 3.71e-04 s; frequency: 429 Hz
Dit bias from neglected effects (true C used):
  trap response, base cross section: -0.08 %
  cross section 10 times larger: -0.70 %
  cross section 10 times smaller: -1.33 %
  trap response at 400 K: -1.81 %
  series 30 ohm, area 1e-03 cm2: +0.61 %
  HfO2 loss tangent 0.001: +18.9 %
  HfO2 loss tangent 0.005: +129.2 %
Field in HfO2 / SiO2: 0.48 / 2.20 MV/cm
Tunnel barrier: 1.5 eV; mass: 0.15 electron masses
Fowler-Nordheim exponent in HfO2: 102
Band density of states: 2.8e+19 cm^-3
Degeneracy shift of Fermi level: 0.038 kT
Thin stack HfO2 / SiO2: 4.0 / 0.8 nm
Thin stack doping: 1e+17 cm^-3
Thin stack C: 2.07 uF/cm2
Thin stack band bending (accumulation): -0.156 V
Thin stack classical surface density: 4.2e+19 cm^-3
Thin stack trap frequency: 6.8e+09 Hz
```
